# Choosing the exchange fraction of a hybrid functional from defect eigenvalues: test program

```python
# Result under test: for one defect orbital at fixed geometry, with
# size-corrected eigenvalues e_occ = 2.0 - a and e_emp = 1.4 + 2a (eV),
# the generalized Koopmans condition E(N)-E(N-1) = e_occ = e_emp
# selects the exchange fraction a = 0.20, if e is linear in occupation.
# a: exchange fraction; f: orbital occupation, 0 to 1; E: total energy;
# L: cubic cell edge; eps: electronic dielectric constant, taken to be
# the same for every a.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq


def e_occ(a):
    return 2.0 - a


def e_emp(a):
    return 1.4 + 2.0 * a


def level(f, a, bend=0.0):
    """Eigenvalue at occupation f; bend is its midpoint deviation."""
    return e_emp(a) + f * (e_occ(a) - e_emp(a)) + 4 * bend * f * (1 - f)


def energy(f, a, bend=0.0):
    """Total energy relative to the empty state, by integration."""
    return quad(level, 0.0, f, args=(a, bend))[0]


def bow(a):
    """Midpoint departure of the total energy from its chord."""
    return energy(0.5, a) - 0.5 * energy(1.0, a)


# Selection from the eigenvalues and, separately, from the total energy.
a_sel = (2.0 - 1.4) / (2.0 + 1.0)
a_energy = brentq(bow, 0.0, 1.0, xtol=1e-13)
assert abs(a_sel - a_energy) < 1e-10
assert abs(a_sel - 0.20) < 1e-12
assert abs(energy(1.0, a_sel) - e_occ(a_sel)) < 1e-10
assert abs(energy(1.0, a_sel) - e_emp(a_sel)) < 1e-10
for a in (0.0, 0.1, 0.4):
    assert abs(bow(a) + (e_occ(a) - e_emp(a)) / 8) < 1e-10
    assert abs(energy(1.0, a) - (1.7 + a / 2)) < 1e-10
assert bow(0.1) < 0 < bow(0.4)

print("Selection of the exchange fraction")
for a in (0.0, a_sel, 0.4):
    print(f"a={a:.2f}: e_occ={e_occ(a):.3f}, e_emp={e_emp(a):.3f}, "
          f"dE={energy(1.0, a):.3f}, bow={bow(a) + 0.0:.4f} eV")
print(f"a from equal eigenvalues = {a_sel:.4f}")
print(f"a from straight total energy = {a_energy:.4f}")

# Self-consistent spinless model: defect site between two polarizable
# dimers. A local exchange term is mixed with full Fock exchange.
U, local_part, hop, link, site_energy = 4.0, 0.85, 2.0, 0.3, 0.3
position = np.arange(5)
repulsion = U / (1 + abs(position[:, None] - position[None, :]))
one_body = np.zeros((5, 5))
for i, t in enumerate((hop, link, link, hop)):
    one_body[i, i + 1] = one_body[i + 1, i] = -t
one_body[2, 2] = site_energy
background = np.full(5, 0.5)


def solve_model(f, a):
    """Return total energy and frontier eigenvalue at occupation f."""
    gamma = np.diag([0.5, 0.5, f, 0.5, 0.5])
    occupation = np.array([1.0, 1.0, f, 0.0, 0.0])
    converged = False
    for _ in range(4000):
        n = np.diag(gamma)
        fock = one_body + np.diag(repulsion @ (n - background))
        fock = fock - (1 - a) * local_part * U * np.diag(n)
        fock = fock - a * repulsion * gamma
        values, orbitals = np.linalg.eigh(fock)
        new = (orbitals * occupation) @ orbitals.T
        if np.max(abs(new - gamma)) < 1e-11:
            converged = True
            break
        gamma = gamma + 0.4 * (new - gamma)
    assert converged
    n = np.diag(new)
    total = np.sum(one_body * new)
    total += 0.5 * (n - background) @ repulsion @ (n - background)
    total -= 0.5 * (1 - a) * local_part * U * np.sum(n**2)
    total -= 0.5 * a * np.sum(repulsion * new**2)
    return total, values[2]


def model_gap(a):
    return solve_model(1.0, a)[1] - solve_model(0.0, a)[1]


gap_local, gap_fock = model_gap(0.0), model_gap(1.0)
assert gap_local > 0 > gap_fock
a_model = brentq(model_gap, 0.0, 1.0, xtol=1e-9)
nodes, weights = np.polynomial.legendre.leggauss(8)
for a in (0.0, a_model, 1.0):
    difference = solve_model(1.0, a)[0] - solve_model(0.0, a)[0]
    integral = sum(w / 2 * solve_model((x + 1) / 2, a)[1]
                   for x, w in zip(nodes, weights))
    assert abs(difference - integral) < 1e-6  # quadrature and SCF error
energy_model = solve_model(1.0, a_model)[0] - solve_model(0.0, a_model)[0]
level_model = solve_model(1.0, a_model)[1]
misfit_local = (solve_model(1.0, 0.0)[0] - solve_model(0.0, 0.0)[0]
                - solve_model(1.0, 0.0)[1])
misfit_sel = energy_model - level_model
# A small remainder is expected because e(f) need not be exactly linear.
assert abs(misfit_sel) < 0.1 * abs(misfit_local)
a_line = gap_local / (gap_local - gap_fock)

print("Self-consistent five-site model (separate from the given lines)")
print(f"e_occ-e_emp at a=0: {gap_local:.4f} eV; at a=1: {gap_fock:.4f} eV")
print(f"a at equal eigenvalues = {a_model:.4f}")
print(f"a from straight line between a=0 and a=1 = {a_line:.4f}")
print(f"dE at selected a = {energy_model:.5f} eV")
print(f"eigenvalue at selected a = {level_model:.5f} eV")
print(f"dE-e_occ: {misfit_local:.5f} eV at a=0, "
      f"{misfit_sel:.6f} eV at selected a")

# Size correction in a cubic cell. Lengths are in units of L here.
grid = np.arange(-12, 13)
nx, ny, nz = np.meshgrid(grid, grid, grid, indexing="ij")
g2 = (2 * np.pi)**2 * (nx**2 + ny**2 + nz**2).ravel()
g2 = g2[g2 > 0]


def image_potential(width):
    """Periodic minus isolated self-potential of a Gaussian charge."""
    periodic = np.sum(4 * np.pi / g2 * np.exp(-g2 * width**2))
    return periodic - 1 / (width * np.sqrt(np.pi))


madelung = 4 * np.pi * 0.08**2 - image_potential(0.08)
# Real-space road: point charges, each neutralized by a uniform cube.
# pi/6 removes the mean potential of these neutral cells.
reach = 40
cells = np.arange(-reach, reach + 1)
r2 = (cells[:, None, None]**2 + cells[None, :, None]**2
      + cells[None, None, :]**2).ravel().astype(float)
cube_integral = 3 * np.log(2 + np.sqrt(3)) - np.pi / 2
real_sum = np.sum(1 / np.sqrt(r2[r2 > 0]))
real_sum -= cube_integral * (2 * reach + 1)**2
madelung_real = np.pi / 6 - real_sum
assert abs(madelung - madelung_real) < 1e-3  # finite real-space sum

edge, eps, band_gap, temperature = 1.2, 4.0, 3.1, 300.0  # nm, 1, eV, K
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9  # eV nm
energy_corr = madelung * coulomb / (2 * eps * edge)
shift = 2 * energy_corr
a_raw = brentq(lambda a: e_occ(a) - e_emp(a) - shift, -1.0, 1.0)
assert a_raw < 0
assert 0 < e_occ(a_sel) < band_gap

print("Oxide-channel example: rough inputs and size correction")
print(f"L={edge:.2f} nm, eps={eps:.1f}, gap={band_gap:.2f} eV, "
      f"T={temperature:.0f} K")
print(f"Madelung constant = {madelung:.5f}; "
      f"real-space sum = {madelung_real:.5f}")
print(f"charged-state energy correction = {energy_corr:.4f} eV")
print(f"raw empty level too high by = {shift:.4f} eV")
print(f"raw empty level at a=0.20 = {e_emp(a_sel) + shift:.4f} eV")
print(f"a without size correction = {a_raw:.4f}")
print(f"selected level below conduction edge = "
      f"{band_gap - e_occ(a_sel):.3f} eV")


def selected_with_error(d_occ, d_emp):
    return brentq(lambda a: e_occ(a) + d_occ - e_emp(a) - d_emp, -1, 1)


assert abs(selected_with_error(0.07, -0.02) - a_sel - 0.03) < 1e-10
assert abs(selected_with_error(0.07, 0.07) - a_sel) < 1e-10

# Neglected effects in the size correction and from disorder.
# The charge-radius shift refers to the cell-averaged potential.
# Disorder shifts the levels but leaves their slopes in a unchanged.
eps_error = shift * (1 - 1 / 1.1)
a_eps = selected_with_error(0.0, eps_error)
radius = 0.20  # nm, root-mean-square radius of the defect charge
radius_shift = 4 * np.pi * radius**2 * coulomb / (3 * eps * edge**3)
width = radius / edge / np.sqrt(3)
radius_direct = (image_potential(width) + madelung) * coulomb / (eps * edge)
assert abs(radius_shift - radius_direct) < 1e-7
a_radius = selected_with_error(0.0, radius_shift)
disorder = 0.10  # eV, standard deviation of e_occ-e_emp
a_spread = abs(selected_with_error(disorder, 0.0) - a_sel)

# A bend symmetric about half filling makes the possible criteria disagree.
bend = 0.10  # eV
excess = energy(1.0, a_sel, bend) - e_occ(a_sel)
a_from_occ = brentq(lambda a: energy(1, a, bend) - e_occ(a), 0, 1)
a_from_emp = brentq(lambda a: energy(1, a, bend) - e_emp(a), 0, 1)
assert abs(excess - 2 * bend / 3) < 1e-10
assert a_from_occ < a_sel < a_from_emp

# Relaxation: equal parabolas, neutral minimum at x=0, charged at x=1.
# The thermal width is for classical motion; quantum motion widens it.
relaxation = 0.50  # eV
kt = const.k * temperature / const.e
vertical = e_occ(a_sel)
x = np.linspace(-3, 3, 20001)
neutral = relaxation * x**2
charged = -vertical - relaxation + relaxation * (x - 1)**2
vertical_curve = neutral - charged
probability = np.exp(-neutral / kt)
probability /= probability.sum()
mean = np.sum(probability * vertical_curve)
spread = np.sqrt(np.sum(probability * (vertical_curve - mean)**2))
broadening = np.sqrt(2 * relaxation * kt)
thermo = vertical + relaxation
assert abs(mean - vertical) < 1e-8
assert abs(spread - broadening) < 1e-6
assert abs(neutral.min() - charged.min() - thermo) < 1e-6

print("Neglected effects, sized from rough inputs")
print(f"eps 10% larger: empty level +{eps_error:.4f} eV, a={a_eps:.4f}")
print(f"charge radius {radius:.2f} nm: empty level "
      f"+{radius_shift:.4f} eV, a={a_radius:.4f}")
print(f"disorder {disorder:.2f} eV in e_occ-e_emp: "
      f"spread of a={a_spread:.4f}")
print(f"midpoint bend {bend:.2f} eV: dE-e at a=0.20 = {excess:.4f} eV")
print(f"with bend, dE=e_occ gives a={a_from_occ:.4f}")
print(f"with bend, dE=e_emp gives a={a_from_emp:.4f}")
print(f"relaxation energy = {relaxation:.3f} eV")
print(f"vertical level = {vertical:.3f} eV; "
      f"thermodynamic level = {thermo:.3f} eV")
print(f"kT = {kt:.5f} eV; thermal standard deviation of "
      f"vertical level = {broadening:.4f} eV")
print("success")
```

It prints:

```
Selection of the exchange fraction
a=0.00: e_occ=2.000, e_emp=1.400, dE=1.700, bow=-0.0750 eV
a=0.20: e_occ=1.800, e_emp=1.800, dE=1.800, bow=0.0000 eV
a=0.40: e_occ=1.600, e_emp=2.200, dE=1.900, bow=0.0750 eV
a from equal eigenvalues = 0.2000
a from straight total energy = 0.2000
Self-consistent five-site model (separate from the given lines)
e_occ-e_emp at a=0: 0.4904 eV; at a=1: -0.1047 eV
a at equal eigenvalues = 0.8299
a from straight line between a=0 and a=1 = 0.8241
dE at selected a = -1.66022 eV
eigenvalue at selected a = -1.66038 eV
dE-e_occ: -0.24174 eV at a=0, 0.000157 eV at selected a
Oxide-channel example: rough inputs and size correction
L=1.20 nm, eps=4.0, gap=3.10 eV, T=300 K
Madelung constant = 2.83730; real-space sum = 2.83730
charged-state energy correction = 0.4256 eV
raw empty level too high by = 0.8512 eV
raw empty level at a=0.20 = 2.6512 eV
a without size correction = -0.0837
selected level below conduction edge = 1.300 eV
Neglected effects, sized from rough inputs
eps 10% larger: empty level +0.0774 eV, a=0.1742
charge radius 0.20 nm: empty level +0.0349 eV, a=0.1884
disorder 0.10 eV in e_occ-e_emp: spread of a=0.0333
midpoint bend 0.10 eV: dE-e at a=0.20 = 0.0667 eV
with bend, dE=e_occ gives a=0.1556
with bend, dE=e_emp gives a=0.2444
relaxation energy = 0.500 eV
vertical level = 1.800 eV; thermodynamic level = 2.300 eV
kT = 0.02585 eV; thermal standard deviation of vertical level = 0.1608 eV
success
```
